# Why and When Electron Capture Breaks a Sulfonium Carbon–Sulfur Bond: test program

```python
"""Why electron capture breaks a sulfonium C-S bond: model test.
Result under test: an electron in the C-S antibonding orbital weakens the bond
by (antibonding level - free radical level); separation releases energy
only if the remaining bond energy is negative, and it needs an open path to
that orbital.
Symbols: s = sulfur pair orbital, c = carbon radical orbital, S = overlap,
beta = coupling, delta = half the level difference, g = (mean*S - beta)/S,
R = C-S distance, U and V = on-site and intersite electron repulsion.
Energies in eV, distances in angstrom. All parameters are round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

alpha_s, alpha_c = -11.0, -9.0
g, S0, R0 = 10.0, 0.3, 1.8
decay, wall_decay = 0.8, 0.2
U = 10.0
alpha_ring, w_ring = -6.5, 0.05
mean = (alpha_s + alpha_c) / 2
delta = (alpha_c - alpha_s) / 2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10


def overlap(R):
    return S0 * np.exp(-(R - R0) / decay)


def matrices(S, half_gap=delta):
    beta = (mean - g) * S
    H = np.array([[mean - half_gap, beta], [beta, mean + half_gap]])
    return H, np.array([[1.0, S], [S, 1.0]])


def orbitals(R):
    return eigh(*matrices(overlap(R)))


def closed_levels(S, d):
    b = g * S
    root = np.sqrt(b**2 + d**2 * (1 - S**2))
    return mean + np.array([b*S - root, b*S + root]) / (1 - S**2)


def three_electron(S, d):
    e = eigh(*matrices(S, d), eigvals_only=True)
    return 2 * e[0] + e[1] - (3 * mean - d)


# Closed orbital levels and three-electron energy against diagonalization
for d in (0.0, 0.5, 1.0, 2.0):
    for S in (0.05, 0.2, 0.3, 0.5):
        numeric = eigh(*matrices(S, d), eigvals_only=True)
        assert np.allclose(numeric, closed_levels(S, d), atol=1e-10)
        b = g * S
        X = d + (3*b*S - np.sqrt(b*b + d*d*(1-S*S))) / (1-S*S)
        assert abs(X - three_electron(S, d)) < 1e-10


def critical_overlap(d):
    return np.sqrt(g*g - 6*g*d + d*d) / (3*g - d)


for d in (0.0, 0.5, 1.0, 1.5):
    found = brentq(lambda S: three_electron(S, d), 0.01, 0.7)
    assert abs(found - critical_overlap(d)) < 1e-8
limit_ratio = 3 - 2 * np.sqrt(2)
assert min(three_electron(S, 1.02*limit_ratio*g)
           for S in np.linspace(0.01, 0.7, 70)) > 0
assert three_electron(0.01, 0.98*limit_ratio*g) < 0


def level_slope(R, index):
    e, c = orbitals(R)
    S = overlap(R)
    beta = (mean - g) * S
    return 2*c[0, index]*c[1, index]*(-beta + e[index]*S)/decay


# Core wall chosen to make the cation stationary at R0 without U and V
wall0 = wall_decay * 2 * level_slope(R0, 0)


def wall(R):
    return wall0 * np.exp(-(R - R0) / wall_decay)


def cation(R):
    return 2 * orbitals(R)[0][0] - 2*alpha_s + wall(R)


def radical(R):
    e = orbitals(R)[0]
    return 2*e[0] + e[1] - 2*alpha_s - alpha_c + wall(R)


best = minimize_scalar(cation, bounds=(1.4, 3.0), method='bounded',
                       options={'xatol': 1e-9})
assert abs(best.x - R0) < 1e-5
e0, c0 = orbitals(R0)
D_cation, D_radical = -cation(R0), -radical(R0)
weakening = e0[1] - alpha_c
assert D_cation > 0 > D_radical
assert weakening > 0
step = 1e-4
force_numeric = -(radical(R0+step) - radical(R0-step)) / (2*step)
force = -level_slope(R0, 1)
assert force > 0 and abs(force - force_numeric) < 1e-4
grid = np.linspace(R0, 5.0, 321)
independent_curve = np.array([radical(R) for R in grid])
well_index = int(np.argmin(independent_curve))
assert independent_curve[well_index] < 0

# Fock space for spin orbitals s-up, s-down, c-up, c-down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity, unit2 = np.diag([1.0, -1.0]), np.eye(2)
annihilate = []
for k in range(4):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, parity if j < k else lower if j == k else unit2)
    annihilate.append(op)
number = [a.T @ a for a in annihilate]
n_s, n_c = number[0] + number[1], number[2] + number[3]
unit = np.eye(16)
particle_count = np.rint(np.diag(n_s + n_c)).astype(int)


def orthogonal_h(R):
    H, S = matrices(overlap(R))
    val, vec = np.linalg.eigh(S)
    inv_root = vec @ np.diag(val**-0.5) @ vec.T
    return inv_root @ H @ inv_root


def intersite(R, repulsion):
    if repulsion == 0:
        return 0.0
    return coulomb / np.sqrt(R*R + (coulomb/repulsion)**2)


def many_body(R, electrons, repulsion=U):
    h = orthogonal_h(R)
    full = np.zeros((16, 16))
    for i in range(2):
        for j in range(2):
            for spin in range(2):
                full += h[i, j]*annihilate[2*i+spin].T @ annihilate[2*j+spin]
    full += repulsion*(number[0]-unit) @ (number[1]-unit)
    full += repulsion*number[2] @ number[3]
    full += intersite(R, repulsion)*(n_s-2*unit) @ (n_c-unit)
    keep = np.where(particle_count == electrons)[0]
    energy, vector = np.linalg.eigh(full[np.ix_(keep, keep)])
    sulfur_n = vector[:, 0]**2 @ np.diag(n_s)[keep]
    return energy, 2 - sulfur_n


# Many-electron energies reduce to orbital sums without repulsion
for R in (1.6, 1.8, 2.5):
    e = orbitals(R)[0]
    assert abs(many_body(R, 2, 0.0)[0][0] - 2*e[0]) < 1e-9
    assert abs(many_body(R, 3, 0.0)[0][0] - 2*e[0] - e[1]) < 1e-9
    h = orthogonal_h(R)
    gap = h[1, 1] - h[0, 0] + U - intersite(R, U)
    hole = 2*h[0, 0]+h[1, 1]+gap/2-np.sqrt(gap**2/4+h[0, 1]**2)
    assert abs(many_body(R, 3)[0][0] - hole) < 1e-9

E2, charge_cation = many_body(R0, 2)
E3, charge_radical = many_body(R0, 3)
D_cation_U = 2*alpha_s - E2[0] - wall0
D_radical_U = 2*alpha_s + alpha_c - E3[0] - wall0
assert D_cation_U > 0 > D_radical_U
repulsive_curve = np.array([many_body(R, 3)[0][0] - 2*alpha_s - alpha_c
                            + wall(R) for R in grid])
assert np.all(repulsive_curve > 0) and np.all(np.diff(repulsive_curve) < 0)
far_energy, far_charge = many_body(1e4, 3)
ion_pair_cost = far_energy[2] - far_energy[0]
assert abs(far_charge) < 1e-8
assert abs(ion_pair_cost - (alpha_c - alpha_s + U)) < 0.01

# Capture in a ring orbital followed by transfer to the antibonding orbital
R_cross = brentq(lambda R: orbitals(R)[0][1] - alpha_ring, R0, 3.0)
barrier = cation(R_cross) - cation(R0)
ring_release = cation(R0) + alpha_ring - alpha_c


def ring_levels(R):
    H, S = np.zeros((3, 3)), np.eye(3)
    H[:2, :2], S[:2, :2] = matrices(overlap(R))
    H[2, 2] = alpha_ring
    H[1, 2] = H[2, 1] = w_ring
    return eigh(H, S, eigvals_only=True)


cross = ring_levels(R_cross)
ring_gap = cross[2] - cross[1]
carbon_weight = abs(orbitals(R_cross)[1][1, 1])
assert abs(ring_gap - 2*w_ring*carbon_weight) < 0.003


def ring_radical(R):
    e = ring_levels(R)
    return 2*e[0] + e[1] - 2*alpha_s - alpha_c + wall(R)


start = min(ring_radical(R) for R in np.linspace(1.70, 1.85, 301))
top = max(ring_radical(R) for R in np.linspace(1.85, 2.30, 901))
barrier_coupled = top - start
assert 0 < barrier_coupled < barrier
assert ring_release > 0

to_kj = const.e * const.N_A / 1000


def show(label, value, unit_name='eV', digits=3):
    print(f'{label}: {value:.{digits}f} {unit_name}'.rstrip())


show('Sulfur level', alpha_s)
show('Carbon radical level', alpha_c)
show('Half level difference delta', delta)
show('Coupling scale g', g)
show('Cation bond length', R0, 'angstrom')
show('Overlap at this length', S0, '')
show('Coupling beta at this length', (mean-g)*S0)
show('Overlap decay length', decay, 'angstrom')
show('Core wall decay length', wall_decay, 'angstrom')
show('Core wall energy at bond length', wall0)
show('Bonding level', e0[0])
show('Antibonding level', e0[1])
show('Vertical electron affinity of cation', -e0[1])
show('Bond weakening on capture', weakening)
show('Cation bond energy to sulfide + R+', D_cation)
show('Radical bond energy after capture', D_radical)
show('Energy released on separation', -D_radical)
show('Same release', -D_radical*to_kj, 'kJ/mol', 1)
show('Outward force after capture', force, 'eV/angstrom')
show('Critical overlap, no core wall', critical_overlap(delta), '', 4)
show('Lower limit of delta/g for repulsion at all overlaps', limit_ratio, '', 4)
show('Independent-electron well depth', -independent_curve[well_index])
show('Independent-electron well distance', grid[well_index], 'angstrom', 2)
show('On-site repulsion U', U)
show('Intersite repulsion V at bond length', intersite(R0, U))
show('Cation bond energy with repulsion at repulsion-free bond length', D_cation_U)
show('Radical bond energy with repulsion at repulsion-free bond length', D_radical_U)
show('Bond weakening with repulsion at repulsion-free bond length', D_cation_U-D_radical_U)
show('Lowest radical energy, 1.8 to 5 angstrom, repulsion on',
     repulsive_curve.min(), 'eV', 5)
show('Sulfide charge in cation at bond length', charge_cation, 'e')
show('Sulfide charge after capture at bond length', charge_radical, 'e')
show('Sulfide charge after separation', abs(far_charge), 'e')
show('Extra cost of sulfide cation + R anion', ion_pair_cost, 'eV', 2)
show('Ring orbital level', alpha_ring)
show('Ring coupling w', w_ring)
show('Ring-antibonding crossing distance', R_cross, 'angstrom')
show('Diabatic barrier after ring capture', barrier)
show('Level gap at crossing with coupling', ring_gap, 'eV', 4)
show('Barrier with ring coupling', barrier_coupled)
show('Energy released from ring-captured state', ring_release)
print('done: every assertion held')
```

Running it gives:

```
Sulfur level: -11.000 eV
Carbon radical level: -9.000 eV
Half level difference delta: 1.000 eV
Coupling scale g: 10.000 eV
Cation bond length: 1.800 angstrom
Overlap at this length: 0.300
Coupling beta at this length: -6.000 eV
Overlap decay length: 0.800 angstrom
Core wall decay length: 0.200 angstrom
Core wall energy at bond length: 0.810 eV
Bonding level: -12.470 eV
Antibonding level: -5.552 eV
Vertical electron affinity of cation: 5.552 eV
Bond weakening on capture: 3.448 eV
Cation bond energy to sulfide + R+: 2.130 eV
Radical bond energy after capture: -1.318 eV
Energy released on separation: 1.318 eV
Same release: 127.2 kJ/mol
Outward force after capture: 7.460 eV/angstrom
Critical overlap, no core wall: 0.2208
Lower limit of delta/g for repulsion at all overlaps: 0.1716
Independent-electron well depth: 0.121 eV
Independent-electron well distance: 2.53 angstrom
On-site repulsion U: 10.000 eV
Intersite repulsion V at bond length: 6.247 eV
Cation bond energy with repulsion at repulsion-free bond length: 1.616 eV
Radical bond energy with repulsion at repulsion-free bond length: -2.247 eV
Bond weakening with repulsion at repulsion-free bond length: 3.863 eV
Lowest radical energy, 1.8 to 5 angstrom, repulsion on: 0.00056 eV
Sulfide charge in cation at bond length: 0.518 e
Sulfide charge after capture at bond length: 0.168 e
Sulfide charge after separation: 0.000 e
Extra cost of sulfide cation + R anion: 12.00 eV
Ring orbital level: -6.500 eV
Ring coupling w: 0.050 eV
Ring-antibonding crossing distance: 1.951 angstrom
Diabatic barrier after ring capture: 0.143 eV
Level gap at crossing with coupling: 0.0919 eV
Barrier with ring coupling: 0.103 eV
Energy released from ring-captured state: 0.370 eV
done: every assertion held
```
